The zero-dimensional Ginzburg-Landau model and the rounding of the saddle point

Premises and conventions

A grain of volume V carries a complex order parameter ψ(r). In zero magnetic field its free energy, counted from the normal state ψ = 0, is taken to be the Ginzburg-Landau functional

F[ψ] = ∫ d³r [ a|ψ|² + (b/2)|ψ|⁴ + K|∇ψ|² ].   (1)

The temperature enters through τ = T/Tc and t = τ − 1, with a = a₀t. The coefficients a₀, b and K are positive and independent of T, and k is Boltzmann's constant. The order parameter is a classical variable: a configuration has the weight exp(−F/kT), and the partition function Z is the integral of this weight with a measure that does not depend on temperature. The free energy of the fluctuating order parameter is Φ = −kT ln Z. Its heat capacity, which adds to that of the normal state, is

C = −T d²Φ/dT² = kτ d²(τ ln Z)/dτ².   (2)

A constant factor in Z adds a term linear in τ to τ ln Z and drops out of (2). The constant that makes Z dimensionless is therefore omitted.

Problem 1. Reduction to a single mode

The grain is a rectangular box with longest edge L, and the normal derivative of ψ vanishes on its faces. Find the quadratic coefficient of the lowest non-uniform mode and its mean square amplitude in the quadratic approximation. Define the zero-dimensional model.

Solution. Expand ψ(r) = Σ ψₙ fₙ(r), where the fₙ are the products of cosines that satisfy the boundary condition, normalised so that the volume average of fₙ² is 1. They are orthogonal eigenfunctions of −∇² with eigenvalues qₙ², so the quadratic part of (1) is

V Σ (a + Kqₙ²)|ψₙ|².

The uniform mode has q = 0, and the smallest non-zero wave number is π/L. Introduce the coherence length ξ = √(K/|a|) = ξ₀/√|t|, where ξ₀ = √(K/a₀). The coefficient of a mode ψ₁ with q = π/L is then

a + Kπ²/L² = a₀(t + ε),   ε = (πξ₀/L)².

For any complex amplitude the measure is d²ψ = d(Re ψ) d(Im ψ). With u = |ψ|², integration over the phase turns it into π du. A weight exp(−λu) with λ > 0 thus has the integral π/λ and gives the mean ⟨u⟩ = 1/λ. For t + ε > 0 it follows that

⟨|ψ₁|²⟩ = kT/[Va₀(t + ε)].   (3)

The gradient term in this coefficient exceeds |a| by the factor ε/|t| = (πξ/L)². In a grain with L ≪ ξ the non-uniform modes therefore stay stiff while the coefficient of the uniform mode passes through zero. The zero-dimensional model is defined by discarding them and keeping the uniform amplitude, again called ψ:

F = V[ a|ψ|² + (b/2)|ψ|⁴ ],   Z = ∫ d²ψ exp(−F/kT).   (4)

Problem 2. The saddle point

Replace Z by the largest value of its integrand. Find the order parameter, the free energy and the heat capacity, and express the depth of the minimum in units of kT.

Solution. As a function of u ≥ 0, the free energy V(au + bu²/2) has its minimum at u = 0 for a ≥ 0 and at u = −a/b for a < 0. The Landau free energy is accordingly

Φ_L = 0 for t ≥ 0,   Φ_L = −Va²/(2b) = −Va₀²t²/(2b) for t < 0.

Two derivatives with respect to T give

C_L = 0 for t > 0,   C_L = τ ΔC for t < 0,   ΔC = Va₀²/(bTc).   (5)

The heat capacity jumps by ΔC at Tc, and ΔC is proportional to the volume.

Define the dimensionless variable

x = a √[V/(2bkT)].   (6)

It has the sign of t, and below Tc its square is the depth of the minimum in thermal units, x² = −Φ_L/kT. Inserting a = a₀t and T = τTc separates the temperature from the size:

x = t/(w√τ),   w = √[2bkTc/(Va₀²)] = √(2k/ΔC).   (7)

The pure number w is fixed by the jump of the whole grain measured in units of k, and it is proportional to V^(−1/2).

Problem 3. Gaussian fluctuations

Expand F to second order about its minimum on each side of Tc. Find Z and C in this approximation, and identify the parameter of the expansion.

Solution. Above Tc the minimum lies at ψ = 0. Dropping the quartic term leaves the weight exp(−Vau/kT), so that

Z₊ = πkT/(Va).

This is a constant times τ/t, and (2) gives

C₊ = k(1 − 2τ/t + τ²/t²) = k(1 − τ/t)² = k/t².   (8)

At the mean value u = kT/(Va), the dropped term Vbu²/(2kT) equals 1/(4x²).

Below Tc the minima form a circle of radius ρ₀ = √(|a|/b). Write ψ = (ρ₀ + η) exp(iθ). The free energy does not depend on θ, and to second order in η it is Φ_L + 2|a|Vη². To leading order the measure is ρ₀ dη dθ. The phase contributes 2π, and the Gaussian integral over η, extended over the whole real line, contributes √[πkT/(2|a|V)]. The factors of |a| cancel:

Z₋ = π √[2πkT/(Vb)] exp(x²).

Since τx² = t²/w², the exponential returns the Landau heat capacity. The prefactor is proportional to √τ and adds k/2:

C₋ = τ ΔC + k/2.   (9)

The radial fluctuation has ⟨η²⟩ = kT/(4|a|V), which is the fraction 1/(8x²) of ρ₀².

On both sides the expansion parameter is therefore 1/x², and the Gaussian results require |x| ≫ 1. Expression (8) reaches the full jump ΔC = 2k/w² at t = w/√2 and diverges as t → 0. The interval |t| ≲ w has to be treated with the quartic term kept in the exponent.

Problem 4. The partition function in closed form

Evaluate (4) without expansion. Compare the result with Z₊ and Z₋, and decide whether Φ has a singularity at Tc.

Solution. After the phase integration,

Z = π ∫₀^∞ du exp[ −V(au + bu²/2)/kT ].

Substitute u = s √[2kT/(Vb)]. The quartic term of F/kT becomes s² and the quadratic term becomes 2xs, with x given by (6). Hence

Z = π √[2kT/(Vb)] I(x),   I(x) = ∫₀^∞ ds exp(−s² − 2xs).   (10)

Complete the square, s² + 2xs = (s + x)² − x², and use the complementary error function erfc(x) = (2/√π) ∫ₓ^∞ exp(−y²) dy. This gives

I(x) = (√π/2) exp(x²) erfc(x),

Z = √[π³kT/(2bV)] exp(x²) erfc(x).   (11)

The result holds for both signs of a.

For x < 0, the identity erfc(x) = 2 − erfc(|x|) gives

Z/Z₋ = 1 − (1/2) erfc(|x|).   (12)

The weight in (10) is a Gaussian in s centred at s = −x and cut off at s = 0. The value Z₋ counts the whole Gaussian, and the second term of (12) removes the part that lies at negative |ψ|². The ratio is 0.998 at x = −2 and 0.921 at x = −1. It tends to 1/2 as x → 0, where the centre reaches the cut.

For x > 0, the prefactor in (10) equals 2xZ₊, so Z/Z₊ = 2xI(x). Expand exp(−s²) in powers of s² and integrate term by term with ∫₀^∞ s²ⁿ exp(−2xs) ds = (2n)!/(2x)²ⁿ⁺¹. The term of order n in I is (−1)ⁿ(2n)!/[n!(2x)²ⁿ⁺¹], and

Z/Z₊ ~ 1 − 1/(2x²) + 3/(4x⁴) − … .   (13)

The partial sums of exp(−s²) lie alternately above and below that function, so the partial sums of (13) lie alternately above and below Z/Z₊. In particular 1 − 1/(2x²) < Z/Z₊ < 1. The magnitudes of terms n + 1 and n have the ratio (2n + 1)/(2x²), which grows without bound with n. The series, an expansion in 1/V at fixed temperature, is thus asymptotic and diverges for every x. The closed form gives Z/Z₊ = 0.905 at x = 2 and 0.758 at x = 1.

Finally, exp(x²) erfc(x) is an entire function, and by (10) it is positive for real x. The variable x is analytic in T for T > 0. For finite V, then, Φ and all its derivatives are analytic at Tc, and the heat capacity has no jump.

Problem 5. Mean and variance of |ψ|²

Find the mean m(x) = ⟨s⟩ and the function g(x) = 2(⟨s²⟩ − m²), together with their limits. Compare the uniform mode at Tc with the mode ψ₁ of Problem 1.

Solution. Each application of −(1/2) d/dx to I brings down a factor s. Therefore

−(1/2) d(ln I)/dx = m,   (1/2) d²(ln I)/dx² = 2(⟨s²⟩ − m²) = g.   (14)

The moments follow from two total derivatives. The integral of d[exp(−s² − 2xs)]/ds over s ≥ 0 is −1, which says that 2(m + x)I = 1. The integral of d[s exp(−s² − 2xs)]/ds is zero, which says that 1 − 2⟨s²⟩ − 2xm = 0. Together they give

m = 1/(2I) − x,   (15)

g = 1 − 2(m + x)m = 1 − m/I = 1 + x/I − 1/(2I²).   (16)

Being twice a variance, g is positive. Because m and I are positive, the form 1 − m/I shows that g < 1. So 0 < g < 1 for all real x.

For x → −∞, I grows as √π exp(x²). Then m + x and 1 − g vanish as exp(−x²) times at most one power of |x|, so that m → −x and g → 1. For x → +∞ the weight tends to exp(−2xs), with mean 1/(2x) and variance 1/(4x²), so that m ≈ 1/(2x) and g ≈ 1/(2x²). At x = 0, I = √π/2, and

m(0) = 1/√π,   g(0) = 1 − 2/π.

Equations (15) and (16) give the following values.

x | m(x) | g(x)
−3 | 3.000 | 0.9998
−2 | 2.005 | 0.9792
−1 | 1.113 | 0.7494
0 | 0.564 | 0.3634
1 | 0.319 | 0.1569
2 | 0.209 | 0.0762
3 | 0.152 | 0.0426

The mean ⟨ψ⟩ vanishes at every temperature, since the weight does not depend on the phase. For the mean square, the substitution of Problem 4 and the definition of w give

⟨|ψ|²⟩ = (a₀/b) w √τ m(x).   (17)

For x → −∞ this becomes the Landau value −a/b, and for x → +∞ it becomes the Gaussian value kT/(Va). At Tc, where the Landau value is zero, it equals (a₀/b) w/√π.

At Tc the mean square (3) of the non-uniform mode can be written as (a₀/b) w²/(2ε). Its ratio to that of the uniform mode is

r = (√π/2) w/ε.   (18)

The condition L ≪ ξ of Problem 1 places no limit on L at Tc, where ξ diverges, but r ≪ 1 does. The single-mode premise is accordingly adopted for |t| ≪ ε and w ≪ ε.

Problem 6. The rounded jump and the limit of large volume

Find C at all temperatures. Obtain its form near Tc for w ≪ 1 and the width of the rounding, and take V → ∞ at fixed T.

Solution. By (10), ln Z = (1/2) ln τ + ln I(x) + constant. Let a prime denote d/dτ. Equations (2) and (14) give

C/k = 1/2 − 2(2τx′ + τ²x″)m + 2(τx′)²g.

From (7), x = (τ^(1/2) − τ^(−1/2))/w, so that

τx′ = (τ + 1)/(2w√τ),   2τx′ + τ²x″ = (3τ + 1)/(4w√τ).

Inserting these and dividing by ΔC/k = 2/w² yields the heat capacity of the model (4) with no further approximation:

C/ΔC = g(x)(τ + 1)²/(4τ) − w m(x)(3τ + 1)/(4√τ) + w²/4.   (19)

The sum is positive despite the negative middle term. To see this, write F = E + TVa₀u/Tc with E = V(−a₀u + bu²/2). The second part contributes a factor to the weight that is independent of T. Differentiating ln Z then gives C = (⟨E²⟩ − ⟨E⟩²)/(kT²) > 0.

Now let w → 0 at fixed x. By (7), t = wx + O(w²), so τ → 1 and (19) becomes C/ΔC = g(x) − w m(x) + O(w²). To leading order,

C/ΔC = g(t/w).   (20)

Grains of different volume thus follow one curve when C/ΔC is plotted against t/w. This curve goes from 1 on the cold side to 0 on the warm side and, by Problem 5, stays between these values.

Define the width δT as the interval between the temperatures at which (20) equals 9/10 and 1/10. Numerical solution of (16) gives g = 9/10 at x₁ = −1.47 and g = 1/10 at x₂ = 1.60. Hence

δT = (x₂ − x₁) w Tc = 3.07 Tc √[2k/(VΔc)],   (21)

where Δc = ΔC/V = a₀²/(bTc) is the jump per unit volume. The width is proportional to V^(−1/2). Half of the jump is reached at x = −0.389, so the midpoint lies below Tc by an amount that is also proportional to V^(−1/2).

For V → ∞ at fixed T there are three cases.

Below Tc, x → −∞. With g = 1 and wm = (1 − τ)/√τ, the first two terms of (19) add up to

[(τ + 1)² − (1 − τ)(3τ + 1)]/(4τ) = τ.

Thus C/ΔC = τ + w²/4, up to terms that vanish exponentially with V. This is the Gaussian result (9), and its limit is the Landau value τ.

Above Tc, x → +∞. With g ≈ 1/(2x²) and m ≈ 1/(2x), equation (19) becomes

C/ΔC ≈ w²[(τ + 1)² − (3τ + 1)t + 2t²]/(8t²) = w²/(2t²).

This is the Gaussian result (8), and its limit is the Landau value 0.

At Tc, x = 0 for every volume, and

C(Tc)/ΔC = 1 − 2/π − w/√π + w²/4.   (22)

The limit is 1 − 2/π = 0.363.

The Landau heat capacity per unit volume is therefore recovered at every T ≠ Tc. The convergence is not uniform: the continuous step narrows about Tc, while its height at Tc tends to a fixed fraction of the jump. This limit is a property of the model (4). For a grain described by (1), increasing L lowers ε, and the conditions |t| ≪ ε and w ≪ ε bound the sizes to which (19) is applied.

Problem 7. Niobium dots below the coherence length

A niobium film of thickness d = 10 nm is patterned into separate square dots of side L = 10, 20 and 30 nm. Represent the material by a model superconductor with the assumed parameters Tc = 9 K, Δc = 10000 J/(m³ K) and ξ₀ = 40 nm; all the numbers below belong to this model. Each dot is in equilibrium with a heat bath, in zero field, with the boundary condition of Problem 1.

(a) Find w, δT and C(Tc) for each dot, and check the single-mode conditions.
(b) For the middle dot, compare (19) with the Landau and Gaussian results.
(c) Find the smallest width (21) that a dot of this model can have if none of its edges exceeds ξ₀.

Solution. (a) The volume is V = L²d, so ΔC = ΔcL²d and w = √[2k/(Δc d)]/L. The coefficients a₀ and b are not needed separately. Equations (21), (22) and (18) give:

L (nm) | ΔC/k | w | δT (K) | C(Tc)/ΔC | ε | r
10 | 724 | 0.0525 | 1.45 | 0.334 | 158 | 2.9 × 10⁻⁴
20 | 2900 | 0.0263 | 0.725 | 0.349 | 39.5 | 5.9 × 10⁻⁴
30 | 6520 | 0.0175 | 0.484 | 0.354 | 17.5 | 8.8 × 10⁻⁴

At fixed thickness the law δT ∝ V^(−1/2) reads δT ∝ 1/L, so doubling the side halves the width. The widths are those of the leading-order form (20), while the values at Tc include the terms in w and w².

For all three dots r is less than a thousandth. At the warm end of the rounded interval, t = x₂w, the ratio |t|/ε is greatest for the largest dot, where it is 0.0016. The coherence length at that temperature is 239 nm, against a side of 30 nm. Both conditions of Problem 5 are met.

(b) For L = 20 nm the temperature scale is wTc = 0.236 K. The last three columns list C/ΔC from the Landau result (5), the Gaussian results (8) and (9), and the full expression (19).

T (K) | x | Landau | Gaussian | full
8.5 | −2.18 | 0.9444 | 0.9446 | 0.9337
8.8 | −0.855 | 0.9778 | 0.9780 | 0.6652
9.2 | 0.837 | 0 | 0.6990 | 0.1700
9.5 | 2.06 | 0 | 0.1118 | 0.0682

At 8.5 K the minimum is 4.73 kT deep, and the full heat capacity is 0.989 times the Landau value. At 8.8 K the depth is 0.732 kT and the factor has fallen to 0.680. The Gaussian term k/2 does not describe this reduction, since it raises C. At 9.2 K, where the Landau value is zero, the dot has a heat capacity of 493 k, and the Gaussian formula overestimates it by a factor of 4.11. At 9.5 K that factor is 1.64.

The order parameter is rounded on the same scale. By (17), ⟨|ψ|²⟩ at Tc equals the Landau value at t = −w/√π, that is, at 0.133 K below Tc.

(c) The width (21) decreases with volume, and the largest box with no edge longer than ξ₀ is the cube V = ξ₀³. For it,

w = √[2k/(Δc ξ₀³)] = 0.00657,   δT = 0.181 K.

In this model, every dot patterned below ξ₀ therefore has its heat capacity jump spread over at least 0.181 K, which is 2.0 percent of Tc, and the spread grows as V^(−1/2) to 1.45 K for the dot of side 10 nm.